\section*{Bands and Landau levels of zero-gap HgCdTe in the Kane model}

\section*{The model}

In HgCdTe the $s$-like $\Gamma_6$ edge and the $p$-like $\Gamma_8$ edge change order as the composition is varied. At a fixed temperature they meet at one composition, which shifts when the temperature changes. Their common energy there is taken as zero. Near $\mathbf k=0$ the wave function is described by slowly varying envelopes: a two-component spinor $\varphi$ for the orbital $S$, and three spinors $\chi_x,\chi_y,\chi_z$ for the orbitals $X,Y,Z$. With repeated indices summed, the Kane equations are
\begin{align}
E\varphi &= P\,k_j\chi_j, \label{s}\\
E\chi_i &= P\,k_i\varphi+\frac{\Delta}{3}\left[(\mathbf L\cdot\boldsymbol\sigma-1)\chi\right]_i . \label{p}
\end{align}
Here $P$ is the Kane coupling, an energy times a length. The phase of $S$ is chosen so that $P$ is real and positive. The spin-orbit splitting is $\Delta>0$, $\boldsymbol\sigma$ are the Pauli matrices, and $(L_a)_{ij}=-i\epsilon_{aij}$ acts on the orbital index. The free-electron kinetic energy, the bare Zeeman energy, the coupling to remote bands and the terms due to missing inversion symmetry are dropped.

\section*{Part (a): spin-orbit states}

\textbf{Question.} Find the spin-orbit energies at $\mathbf k=0$, and the projectors on the corresponding $p$ states as matrices in the orbital index.

\textbf{Answer.} First, $\mathbf L$ must be shown to be an angular momentum. From $\epsilon_{lai}\epsilon_{ljb}=\delta_{aj}\delta_{ib}-\delta_{ab}\delta_{ij}$,
\begin{equation}
(L_aL_b)_{ij}=-\epsilon_{ail}\epsilon_{blj}=\delta_{ab}\delta_{ij}-\delta_{aj}\delta_{ib}.
\end{equation}
Hence $[L_a,L_b]_{ij}=\delta_{ai}\delta_{bj}-\delta_{aj}\delta_{bi}=\epsilon_{abc}\epsilon_{cij}=i\epsilon_{abc}(L_c)_{ij}$. Setting $a=b$ and summing gives $\mathbf L^2=3-1=2$, so $L=1$.

With $\mathbf J=\mathbf L+\boldsymbol\sigma/2$ one has $\mathbf J^2=2+\mathbf L\cdot\boldsymbol\sigma+\tfrac34$, and therefore
\begin{equation}
\mathbf L\cdot\boldsymbol\sigma=J(J+1)-\tfrac{11}{4}=
\begin{cases}1,& J=3/2,\\ -2,& J=1/2.\end{cases}
\end{equation}
The spin-orbit energies are $0$ for the four $J=3/2$ states ($\Gamma_8$) and $-\Delta$ for the two $J=1/2$ states (the split-off band).

A projector must equal 1 on one set and 0 on the other. The linear functions of $\mathbf L\cdot\boldsymbol\sigma$ that do this are
\begin{equation}
\Pi_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad
\Pi_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}.
\end{equation}
Since $\epsilon_{aij}=\epsilon_{ija}$, their orbital matrix elements are
\begin{equation}
(\Pi_{3/2})_{ij}=\frac{2\delta_{ij}-i\epsilon_{ija}\sigma_a}{3},\qquad
(\Pi_{1/2})_{ij}=\frac{\delta_{ij}+i\epsilon_{ija}\sigma_a}{3}. \label{proj}
\end{equation}

\section*{Part (b): bands without a field}

\textbf{Question.} Eliminate the $p$ envelopes without assuming that the components of $\mathbf k$ commute. Then find the bands for $B=0$ and $\Delta\to\infty$, with their degeneracies.

\textbf{Answer.} The spin-orbit term is $-\Delta\,\Pi_{1/2}$, so (\ref{p}) reads $[(E+\Delta\Pi_{1/2})\chi]_i=Pk_i\varphi$. For $E\neq0,-\Delta$ the bracket is inverted separately on the two projected spaces:
\begin{equation}
\chi_i=P\left[\frac{\Pi_{3/2}}{E}+\frac{\Pi_{1/2}}{E+\Delta}\right]_{ij}k_j\varphi .
\label{chi}
\end{equation}
Inserting this in (\ref{s}) and multiplying by $E$ gives
\begin{equation}
E^2\varphi=P^2k_i\left[\Pi_{3/2}+\frac{E}{E+\Delta}\Pi_{1/2}\right]_{ij}k_j\varphi .
\end{equation}
With (\ref{proj}) and $\epsilon_{ija}k_ik_j=(\mathbf k\times\mathbf k)_a$ this becomes
\begin{equation}
E^2\varphi=P^2\left\{\frac{2k^2-i(\mathbf k\times\mathbf k)\cdot\boldsymbol\sigma}{3}
+\frac{E}{E+\Delta}\,\frac{k^2+i(\mathbf k\times\mathbf k)\cdot\boldsymbol\sigma}{3}\right\}\varphi .
\label{master}
\end{equation}

For $B=0$ the components of $\mathbf k$ are commuting numbers and $\mathbf k\times\mathbf k=0$. For $|E|\ll\Delta$ the second term drops out, leaving
\begin{equation}
E=\pm\sqrt{\tfrac23}\,P|\mathbf k| . \label{cone}
\end{equation}
The spinor $\varphi$ is free, so each sign is twofold degenerate. This accounts for four of the six states that remain when the split-off band is removed.

The other two have $E=0$. The $\Gamma_8$ part of (\ref{p}) then requires $\Pi_{3/2}(\mathbf k\varphi)=0$. The squared norm of this vector is $\tfrac23k^2|\varphi|^2$, so $\varphi=0$ for $\mathbf k\neq0$. What remains is $k_j\chi_j=0$ with $\chi$ in the $J=3/2$ space. Take $z$ along $\mathbf k$, so that the condition is $\chi_z=0$. It is met by $(X+iY)\!\uparrow$ and $(X-iY)\!\downarrow$, which have $J_z=\pm3/2$: these are the heavy holes. The cone states have $\chi\propto\Pi_{3/2}(Z\varphi)$. Since $Z$ has $L_z=0$ and the projection conserves $J_z$, they have $J_z=\pm1/2$.

The spectrum thus contains an upper and a lower cone of slope $\sqrt{2/3}\,P$, joined at their apex, and a flat heavy-hole band through that point. The flat band meets the cones at $\mathbf k=0$ and nowhere else. Its flatness belongs to this model: the dropped free-electron and remote-band terms are of order $k^2$ and can bend it.

\section*{Part (c): a small gap}

\textbf{Question.} Let the $\Gamma_6$ edge lie at $E_g$ instead of zero. What becomes of the cones for $\Delta\to\infty$?

\textbf{Answer.} The left side of (\ref{s}) becomes $(E-E_g)\varphi$, so $E^2$ is replaced by $E(E-E_g)$ in the elimination:
\begin{equation}
E(E-E_g)=\tfrac23P^2k^2,\qquad
E=\frac{E_g}{2}\pm\sqrt{\frac{E_g^2}{4}+\frac{2P^2k^2}{3}} . \label{gap}
\end{equation}
For $\sqrt{2/3}\,Pk\ll|E_g|/2$ the root can be expanded. The branches then start at $E_g$ and $0$ and are parabolic, with energies $E_g+2P^2k^2/(3E_g)$ and $-2P^2k^2/(3E_g)$. The flat band still touches the branch that starts at zero, but the linear apex is gone. The cones are recovered for $\sqrt{2/3}\,Pk\gg|E_g|/2$. Near the critical composition the model therefore gives nearly conical bands for $|E_g|\ll|E|\ll\Delta$.

\section*{Part (d): Landau levels}

\textbf{Question.} A uniform field $B>0$ points along $z$, and the electron charge is $-e$. Find the levels for $E_g=0$ and $\Delta\to\infty$. When do they follow a pure power of $B$? Is there a zero-energy level, and which band does it belong to?

\textbf{Answer.} The wave vector becomes $\mathbf k=-i\nabla+e\mathbf A/\hbar$. The Kane equations are linear in $\mathbf k$, so the replacement raises no ordering question, and (\ref{master}) has kept the order of the factors. The commutator is
\begin{equation}
[k_x,k_y]=-\frac{ie}{\hbar}(\partial_xA_y-\partial_yA_x)=-\frac{i}{l^2},
\qquad l^2=\frac{\hbar}{eB}.
\end{equation}
Since $B$ has no $x$ or $y$ component, $\mathbf k\times\mathbf k=-i\hat{\mathbf z}/l^2$, and
\begin{equation}
-i(\mathbf k\times\mathbf k)\cdot\boldsymbol\sigma=(-i)(-i)\frac{\sigma_z}{l^2}=-\frac{\sigma_z}{l^2}.
\end{equation}

For the orbital part define $a=l(k_x-ik_y)/\sqrt2$. Then
\begin{align}
a^\dagger a&=\tfrac{l^2}{2}\left(k_x^2+k_y^2-i[k_x,k_y]\right)=\tfrac{l^2}{2}(k_x^2+k_y^2)-\tfrac12,\\
aa^\dagger&=\tfrac{l^2}{2}\left(k_x^2+k_y^2+i[k_x,k_y]\right)=\tfrac{l^2}{2}(k_x^2+k_y^2)+\tfrac12 .
\end{align}
Hence $[a,a^\dagger]=1$ and $k_x^2+k_y^2=(2n+1)/l^2$ with $n=0,1,2,\dots$. Let $\sigma=\pm1$ be the eigenvalue of $\sigma_z$ on $\varphi$. Equation (\ref{master}) gives
\begin{equation}
E=\pm P\sqrt{\frac23\left[k_z^2+\frac{2n+1-\sigma/2}{l^2}\right]} . \label{LL}
\end{equation}

At $k_z=0$ the numbers $2n+1-\sigma/2$ are $\tfrac12,\tfrac32,\tfrac52,\tfrac72,\dots$, with $\sigma=+1$ and $\sigma=-1$ alternating. They can be numbered by one integer:
\begin{equation}
E_m=\pm P\sqrt{\frac{(2m-1)\,eB}{3\hbar}},\qquad m=1,2,3,\dots \label{sqrtB}
\end{equation}
This is the $\sqrt B$ law. It holds at $k_z=0$, where $|E|$ is smallest for given $n$ and $\sigma$. For $|k_z|l\gg\sqrt{2n+1}$ the levels approach the cone energies $\pm\sqrt{2/3}\,P|k_z|$.

The spin splitting comes from the commutator and is comparable with the orbital spacing. In the lowest upper-cone level the $S$ part has spin up. A free electron in the same field has spin down lowest, so the band coupling reverses the order here.

At fixed $\sigma$, $E_{n+1}^2-E_n^2=4P^2/(3l^2)$. Dividing by $E_{n+1}+E_n\approx2E$ at large $n$ gives the spacing $2P^2/(3l^2E)$. It falls as $1/E$, whereas a parabolic band has equal spacing.

The operator on the right of (\ref{master}) is at least $P^2/(3l^2)>0$ for $\Delta\to\infty$. As in part (b), a state with $E=0$ must then have $\varphi=0$, so it belongs to the flat band and not to the cones. Such states exist. Let $u_n$ be the oscillator functions and take $k_z=0$. Combine the $J=3/2$ states
\begin{equation}
|\tfrac32\rangle=-\tfrac{X+iY}{\sqrt2}\!\uparrow,\qquad
|{-\tfrac12}\rangle=\tfrac{1}{\sqrt3}\tfrac{X-iY}{\sqrt2}\!\uparrow+\sqrt{\tfrac23}\,Z\!\downarrow
\end{equation}
with envelopes $f=\sqrt{(n+1)/3}\;u_{n-1}$ and $g=\sqrt n\,u_{n+1}$, $n\ge1$. The spin-up part of $k_j\chi_j$ is
\begin{equation}
\frac1l\left(-a^\dagger f+\frac{ag}{\sqrt3}\right)
=\frac1l\sqrt{\frac{n(n+1)}{3}}\,(-u_n+u_n)=0,
\end{equation}
and the spin-down part is proportional to $k_z=0$. Each $n\ge1$ supplies a flat state that does not move with $B$. The list is not complete: for example, $|{-\tfrac12}\rangle u_0$ and $(X-iY)\!\downarrow u_0$ also have $E=0$ at $k_z=0$, because $au_0=0$.

If a gap remains, the argument of part (c) gives $E(E-E_g)=E_0^2$, with $E_0$ the magnitude of (\ref{LL}). The $\sqrt B$ law then needs $E_0\gg|E_g|/2$. In the opposite limit the levels are displaced from the edges by $E_0^2/|E_g|$, which is linear in $B$ at $k_z=0$.

\section*{Part (e): finite spin-orbit splitting}

\textbf{Question.} For $E_g=0$, find the first two corrections in $1/\Delta$ to the cones and to the Landau levels. Is any level unaffected?

\textbf{Answer.} In both cases (\ref{master}) has the form
\begin{equation}
E^2=E_0^2+C\,\frac{E}{E+\Delta}, \label{form}
\end{equation}
where $E_0$ is the magnitude of the energy for $\Delta\to\infty$, and
\begin{equation}
C=\frac{P^2k^2}{3}\ (B=0),\qquad
C=\frac{P^2(N+\sigma)}{3l^2},\quad N=2n+1+k_z^2l^2\ (B>0).
\end{equation}
Write $E=sE_0+\delta_1+\delta_2$, with $s=\pm1$ for the upper and lower cone, and expand $E/(E+\Delta)=E/\Delta-E^2/\Delta^2+\dots$. The first order is $2sE_0\delta_1=CsE_0/\Delta$, so
\begin{equation}
\delta_1=\frac{C}{2\Delta}. \label{d1}
\end{equation}
The sign $s$ has cancelled: both cones move up. In second order
\begin{equation}
2sE_0\delta_2+\delta_1^2=C\left(\frac{\delta_1}{\Delta}-\frac{E_0^2}{\Delta^2}\right)
=2\delta_1^2-\frac{2\delta_1E_0^2}{\Delta},
\end{equation}
where $C=2\Delta\delta_1$ was used. Thus
\begin{equation}
\delta_2=s\left(\frac{\delta_1^2}{2E_0}-\frac{\delta_1E_0}{\Delta}\right). \label{d2}
\end{equation}

For $n=0$, $\sigma=-1$, $k_z=0$ one has $N+\sigma=0$ and $C=0$. These two levels stay at $E=\pm P/l$ for every $\Delta$ in this model, because $\mathbf k\varphi$ then has no $J=1/2$ part. The flat states also stay at $E=0$: they have $\varphi=0$, $k_j\chi_j=0$ and only $J=3/2$ components, so they solve (\ref{s}) and (\ref{p}) for every $\Delta$.

\section*{Part (f): numbers}

\textbf{Question.} Take the round model parameters $P=0.8$ eV\,nm and $\Delta=1$ eV. Evaluate the cones at $k=0.1$ nm$^{-1}$ and the first four upper-cone levels at $k_z=0$ for 1 T and 4 T. Judge the $\sqrt B$ law.

\textbf{Answer.} The slope is $\sqrt{2/3}\times0.8=0.653$ eV\,nm. Divided by $\hbar$ it is a velocity of $9.92\times10^5$ m/s. At $k=0.1$ nm$^{-1}$ the ideal cones lie at $\pm65.32$ meV. Equation (\ref{d1}) gives $\delta_1=0.64\times0.01/6$ eV $=1.07$ meV, and (\ref{d2}) gives $\delta_2=\mp0.06$ meV. The sums, $66.33$ and $-64.19$ meV, agree with diagonalization at $\Delta=1$ eV.

The magnetic length is 25.66 nm at 1 T and 12.83 nm at 4 T. The lowest level at 4 T is
\begin{equation}
E_1=\frac{P}{\sqrt3\,l}=\frac{0.8\ \text{eV\,nm}}{1.732\times12.83\ \text{nm}}=36.0\ \text{meV}
=5.77\times10^{-21}\ \text{J}.
\end{equation}
The next levels follow with factors $\sqrt3,\sqrt5,\sqrt7$. Energies in meV are:

\begin{center}
\begin{tabular}{cccccc}
$n$ & $\sigma$ & 1 T, $\Delta\to\infty$ & 4 T, $\Delta\to\infty$ & 4 T, $\Delta=1$ eV & $\delta_1$ at 4 T\\
0 & $+1$ & 18.00 & 36.01 & 37.28 & 1.30\\
0 & $-1$ & 31.18 & 62.36 & 62.36 & 0.00\\
1 & $+1$ & 40.26 & 80.51 & 82.94 & 2.59\\
1 & $-1$ & 47.63 & 95.26 & 96.45 & 1.30
\end{tabular}
\end{center}

A fourfold field doubles the ideal levels. These were tested by diagonalizing the Kane equations on a real-space grid, without ladder operators and with the same grid at both fields. For the third level the actual shift is $82.94-80.51=2.43$ meV, below $\delta_1$. Equation (\ref{d2}) accounts for this: $2.59^2/161-2.59\times0.0805=-0.17$ meV.

At finite $\Delta$ the shift $\delta_1$ grows as $B$ and the level itself as $\sqrt B$, so in the upper cone the mean exponent between 1 T and 4 T rises above one half. It is 0.512, 0.500, 0.510 and 0.504 for the four levels in order. The second keeps one half because its $C$ vanishes. In the lower cone the same upward shift reduces $|E|$, so the exponents of the other three levels fall below one half.

The hundredths of a meV serve to compare versions of one model and do not describe a material. At 4 T the omitted free-electron cyclotron energy $\hbar eB/m_0$ is 0.46 meV and the bare Zeeman energy $\mu_BB$ is 0.23 meV. The shifts due to $\Delta$ in the table are 1.27, 0, 2.43 and 1.19 meV, so a description of a material that includes them should include the omitted terms too. Remote-band terms matter more. As a rough estimate, take remote Luttinger parameters of the size commonly used for HgCdTe near this composition ($\gamma_1\approx3.7$, $\gamma_2\approx0.4$, $\gamma_3\approx1.1$, $\kappa\approx-0.55$). All omitted $k^2$ and Zeeman terms together then lower the four levels at 4 T by about 1 to 2 meV. This opposes the shifts due to $\Delta$ and brings the exponents of the second and fourth levels to about 0.49 and 0.496. The side of one half on which an exponent falls, and the unshifted second level, are therefore properties of this model. What survives in both versions is that the exponent stays within about 0.02 of one half between 1 T and 4 T. The numerical output below lists the remaining values.

\section*{Table of computed values}
\begin{verbatim}
Kane coupling P = 0.800 eV nm
Kane coupling P in SI = 1.2817e-28 J m
spin-orbit splitting Delta = 1.000 eV
cone slope sqrt(2/3) P = 0.6532 eV nm
cone velocity = 9.9238e+05 m/s
wave vector of the zero-field example = 0.10 1/nm
upper cone, infinite Delta = 65.32 meV
lower cone, infinite Delta = -65.32 meV
upper cone, Delta = 1 eV: 66.33 meV
lower cone, Delta = 1 eV: -64.19 meV
first-order shift P^2 k^2/(6 Delta) = 1.07 meV
omitted free-electron energy at this k = 0.381 meV
magnetic length at 1 T = 25.656 nm
B=1 T, n=0, s=+1: infinite Delta 18.00 meV, Delta=1 eV 18.32 meV
B=1 T, n=0, s=-1: infinite Delta 31.18 meV, Delta=1 eV 31.18 meV
B=1 T, n=1, s=+1: infinite Delta 40.26 meV, Delta=1 eV 40.88 meV
B=1 T, n=1, s=-1: infinite Delta 47.63 meV, Delta=1 eV 47.94 meV
magnetic length at 4 T = 12.828 nm
B=4 T, n=0, s=+1: infinite Delta 36.01 meV, Delta=1 eV 37.28 meV
B=4 T, n=0, s=-1: infinite Delta 62.36 meV, Delta=1 eV 62.36 meV
B=4 T, n=1, s=+1: infinite Delta 80.51 meV, Delta=1 eV 82.94 meV
B=4 T, n=1, s=-1: infinite Delta 95.26 meV, Delta=1 eV 96.45 meV
lowest level at 4 T, infinite Delta = 5.7688e-21 J
field exponent 1 to 4 T, n=0, s=+1: infinite Delta 0.5000, Delta=1 eV 0.5123
field exponent 1 to 4 T, n=0, s=-1: infinite Delta 0.5000, Delta=1 eV 0.5000
field exponent 1 to 4 T, n=1, s=+1: infinite Delta 0.5000, Delta=1 eV 0.5103
field exponent 1 to 4 T, n=1, s=-1: infinite Delta 0.5000, Delta=1 eV 0.5043
first-order shift at 4 T, Delta=1 eV, n=0, s=+1: 1.30 meV
first-order shift at 4 T, Delta=1 eV, n=0, s=-1: 0.00 meV
first-order shift at 4 T, Delta=1 eV, n=1, s=+1: 2.59 meV
first-order shift at 4 T, Delta=1 eV, n=1, s=-1: 1.30 meV
omitted free-electron hbar e B/m0 at 4 T = 0.463 meV
omitted bare Zeeman energy mu_B B at 4 T = 0.232 meV
\end{verbatim}
